# Why thin mesoporous silicon wires can freeze out their retained dopants: verification in Python

```python
"""
Result under test: in a silicon wire of radius R and permittivity EPS inside a
medium eps_out < EPS, the ionisation energy of an axial dopant rises by about
  W0 = e^2 F / (4 pi eps0 EPS R),  F = (2/pi) * integral of B(x) dx,
where B is the reflection coefficient of the wire surface and x = k R.
In a thin wire the rise can freeze out most carriers although every dopant is
still present.
Lengths are in nm and energies in eV inside the program. In the carrier
counts, hole energies are measured upward from the lowest subband edge. mass is in electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import eigsh, spsolve
from scipy.special import (ellipkm1, expit, iv, j0, jn_zeros, kv,
                           roots_legendre)

COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18    # eV nm^2
KB = const.k / const.e                                    # eV/K

# Model parameters: illustrative values for p-type mesoporous silicon
EPS, MASS, RADIUS, TEMP = 11.7, 0.3, 2.0, 300.0
DOPING = 1e18            # cm^-3
POROSITY, COMP, MOBILITY = 0.7, 0.1, 100.0   # mobility in cm^2/Vs
POLAR = 25.0             # permittivity of a polar pore filling
BORON_ROUGH = 0.045      # eV, rough measured bulk acceptor level

# Quadrature in x = k R; the cubic map resolves the logarithm at x = 0
_t, _w = roots_legendre(1200)
_top = 40 ** (1 / 3)
_t = (_t + 1) * _top / 2
X, WX = _t**3, 3 * _t**2 * _w * _top / 2


def reflection(x, eps_out):
    k0, k1, i0, i1 = kv(0, x), kv(1, x), iv(0, x), iv(1, x)
    return (EPS - eps_out) * k0 * k1 / (EPS * i1 * k0 + eps_out * i0 * k1)


def image_potential(rho, z, radius, eps_out):
    """Image part of the dopant potential, in units e/(4 pi eps0 EPS), 1/nm."""
    amp = iv(0, np.outer(rho / radius, X)) * (WX * reflection(X, eps_out))
    return 2 / np.pi / radius * amp @ np.cos(np.outer(X, z / radius))


def self_energy(rho, radius, eps_out):
    """Energy of a carrier in the field of its own image charge."""
    x, w = roots_legendre(200)
    x, w = 20 * (x + 1), 20 * w
    total = np.zeros(len(rho))
    for m in range(41):
        k, kp = kv(m, x), -(kv(m - 1, x) + kv(m + 1, x)) / 2
        i, ip = iv(m, x), (iv(m - 1, x) + iv(m + 1, x)) / 2
        inner = iv(m, np.outer(rho / radius, x))
        term = (k * inner) * (kp * inner) / (eps_out * i * kp - EPS * ip * k)
        total += (1 if m == 0 else 2) * term @ w
    return COUL / (np.pi * EPS * radius) * (EPS - eps_out) * total


def chain(g, first=0.0):
    """Diagonal and off-diagonal of a chain of conductances, wall at the end."""
    return g + np.concatenate(([first], g[:-1])), -g[:-1]


def stiffness(rf, zf, eps, odd=False):
    """Finite-volume form of -div(eps grad) on z > 0, fixed outer values."""
    dr, dz = np.diff(rf), np.diff(zf)
    ring = (rf[1:]**2 - rf[:-1]**2) / 2
    resist = dr / (2 * eps)
    gr = rf[1:] / (resist + np.append(resist[1:], 0.0))
    gz = 2 / (dz + np.append(dz[1:], 0.0))
    rd, ro = chain(gr)
    zd, zo = chain(gz, 2 / dz[0] if odd else 0.0)
    matrix = (kron(diags([ro, rd, ro], [-1, 0, 1]), diags(dz))
              + kron(diags(ring * eps), diags([zo, zd, zo], [-1, 0, 1])))
    return matrix.tocsc(), gr[-1] * dz, ring * eps * gz[-1], (rd, ro), ring


def sinh_faces(end, n, s):
    return end * np.sinh(s * np.linspace(0, 1, n + 1)) / np.sinh(s)


def solve_wire(radius, mass, eps_out, length=30.0, nr=40, nz=120, stretch=2.0,
               own_image=False, odd=False, depth=1.0):
    """Return subband edge, lowest bound energy, and density at the dopant."""
    rf, zf = sinh_faces(radius, nr, stretch), sinh_faces(length, nz, 4.5)
    rc, zc = (rf[1:] + rf[:-1]) / 2, (zf[1:] + zf[:-1]) / 2
    matrix, _, _, (rd, ro), ring = stiffness(rf, zf, np.ones(nr), odd)
    own = self_energy(rc, radius, eps_out) if own_image else np.zeros(nr)
    kin = KIN / mass
    free = eigh_tridiagonal(kin * rd / ring + own,
                            kin * ro / np.sqrt(ring[1:] * ring[:-1]),
                            select='i', select_range=(0, 0))[0][0]
    pot = -COUL / EPS * (1 / np.hypot(rc[:, None], zc)
                         + image_potential(rc, zc, radius, eps_out))
    volume = np.outer(ring, np.diff(zf)).ravel()
    scale = diags(1 / np.sqrt(volume))
    ham = kin * scale @ matrix @ scale + diags((pot + own[:, None]).ravel())
    val, vec = eigsh(ham.tocsc(), k=1, sigma=free - depth, which='LM',
                     v0=np.ones(nr * nz))
    return free, val[0], vec[0, 0]**2 / (4 * np.pi * volume[0])


def ionisation(radius, mass, eps_out, **options):
    free, bound, _ = solve_wire(radius, mass, eps_out, **options)
    return free - bound


def adiabatic(radius, mass, eps_out, rho0):
    """Binding with the transverse ground state kept fixed (a lower bound)."""
    u, w = roots_legendre(200)
    rho, w = radius * (u + 1) / 2, w * radius / 2
    weight = w * rho * j0(jn_zeros(0, 1)[0] * rho / radius)**2
    weight /= weight.sum()
    h = 0.02
    z = (np.arange(1500) + 0.5) * h
    far2 = (rho[:, None] + rho0)**2 + z**2
    near2 = (rho[:, None] - rho0)**2 + z**2
    direct = weight @ (2 / np.pi * ellipkm1(near2 / far2) / np.sqrt(far2))
    amp = (WX * reflection(X, eps_out) * iv(0, X * rho0 / radius)
           * (weight @ iv(0, np.outer(rho / radius, X))))
    image = 2 / np.pi / radius * amp @ np.cos(np.outer(X, z / radius))
    hop = KIN / mass / h**2
    diag = 2 * hop - COUL / EPS * (direct + image)
    diag[0] -= hop
    return -eigh_tridiagonal(diag, -hop * np.ones(len(z) - 1), select='i',
                             select_range=(0, 0))[0][0]


def inverse_wavelength(mass, temp):
    return np.sqrt(2 * np.pi * mass * const.m_e * const.k * temp) / const.h / 1e9


def mass_action(k_eq, dopants, comp):
    b = comp * dopants + k_eq
    c = k_eq * (1 - comp) * dopants
    return 2 * c / (b + np.sqrt(b * b + 4 * c))


def fermi_count(energy, dopants, comp, temp):
    """Hole line density from explicit Fermi occupation of several subbands."""
    kt, kin = KB * temp, KIN / MASS
    k = np.linspace(0, np.sqrt(40 * kt / kin), 4000)
    base = jn_zeros(0, 1)[0]**2
    bands = [(1 if m == 0 else 2, (zero**2 - base) * kin / RADIUS**2)
             for m in range(3) for zero in jn_zeros(m, 2)]

    def holes(mu):
        return sum(g * 2 / np.pi * trapezoid(
            expit((mu - off - kin * k**2) / kt), k) for g, off in bands)

    def charge(mu):
        ionised = dopants * expit(-(energy + mu) / kt - np.log(2))
        return holes(mu) + comp * dopants - ionised
    return holes(brentq(charge, -energy - 0.5, 0.0))


# --- Electrostatics against a finite-volume solution of Poisson's equation ---
faces, step = list(np.arange(76) / 25), 1 / 25
while faces[-1] < 80:
    step *= 1.06
    faces.append(faces[-1] + step)
faces = np.array(faces)
centre = (faces[1:] + faces[:-1]) / 2


def poisson(eps_out):
    eps = np.where(centre < 1, EPS, eps_out)
    matrix, side, top, _, ring = stiffness(faces, faces, eps)
    rhs = np.zeros((len(centre), len(centre)))
    rhs[0, 0] = 1.0
    rhs[-1, :] += side / (eps_out * np.hypot(faces[-1], centre))
    rhs[:, -1] += top / (eps_out * np.hypot(centre, faces[-1]))
    phi = spsolve(matrix, rhs.ravel()).reshape(rhs.shape)
    flux = (ring * eps * (phi[:, 49] - phi[:, 50]) * 25)[centre < 1].sum()
    return phi[0, 0], flux


phi_step, flux_grid = poisson(1.0)
phi_same, flux_same = poisson(EPS)
zero = np.array([0.0])
F = image_potential(zero, zero, 1.0, 1.0)[0, 0]
F_grid = EPS * (phi_step - phi_same)
assert abs(F_grid / F - 1) < 0.02          # grid error of the coarse far cells
flux_plain = 1 - 2 / np.sqrt(5)
flux = flux_plain + 2 / np.pi * np.sum(
    WX * np.sin(2 * X) * reflection(X, 1.0) * iv(1, X))
assert abs(flux_grid - flux) < 0.02 and abs(flux_same - flux_plain) < 0.01
assert flux > 2 * flux_plain               # the wire guides the flux
z_far = np.array([1.0, 5.0, 50.0])
eps_seen = EPS / (z_far * (1 / z_far + image_potential(zero, z_far, 1.0, 1.0)[0]))
assert abs(eps_seen[-1] - 1) < 0.05        # distant charges see the outside

# Carrier self-image against the planar image law close to the surface
near = self_energy(RADIUS * np.array([0.95, 0.90]), RADIUS, 1.0)
planar = COUL * (EPS - 1) / (4 * EPS * (EPS + 1)) * 10 / RADIUS
assert abs((near[0] - near[1]) / planar - 1) < 0.15   # curvature, cut series

# --- Schroedinger solver: bulk limit, finer grid, variational bound ---
bulk = const.value('Rydberg constant times hc in eV') * MASS / EPS**2
bohr = const.value('Bohr radius') * 1e9 * EPS / MASS
_, e_big, density_big = solve_wire(25.0, MASS, EPS, length=25.0, nr=100, nz=100,
                                   stretch=4.0, depth=0.06)
assert abs(-e_big / bulk - 1) < 0.015
free_edge, bound_e, density = solve_wire(RADIUS, MASS, 1.0)
e_empty = free_edge - bound_e
e_fine = ionisation(RADIUS, MASS, 1.0, nr=60, nz=180)
assert abs(e_fine / e_empty - 1) < 0.005
off_axis = [adiabatic(RADIUS, MASS, 1.0, s * RADIUS) for s in (0.0, 0.5, 0.9)]
assert 0.85 * e_empty < off_axis[0] < 1.002 * e_empty

# --- Rise of the ionisation energy with mismatch and with decreasing radius ---
table = []
for r in (1.5, 2.0, 3.0, 4.0, 5.0):
    bare, full = ionisation(r, MASS, EPS), ionisation(r, MASS, 1.0)
    w0 = COUL * F / (EPS * r)
    assert abs((full - bare) / w0 - 1) < 0.2
    table.append((r, bare, w0, full))
e_bare = table[1][1]
eps_layer = brentq(lambda e: (1 - POROSITY) * (EPS - e) / (EPS + 2 * e)
                   + POROSITY * (1 - e) / (1 + 2 * e), 1.0, EPS)
e_layer = ionisation(RADIUS, MASS, eps_layer)
e_polar = ionisation(RADIUS, MASS, POLAR)
assert e_polar < e_bare < e_layer < e_empty

# The carrier's own image nearly drops out of the ionisation energy
free_own, bound_own, _ = solve_wire(RADIUS, MASS, 1.0, own_image=True)
own_edge = free_own - free_edge
own_shift = (free_own - bound_own) - e_empty
assert abs(own_shift) < 0.1 * e_empty

# --- Carrier counts: isolated dopants, on the axis in the wire, and only
# the ground state of each bound hole ---
kt = KB * TEMP
area = np.pi * RADIUS**2
line = DOPING * 1e-21 * area                      # dopants per nm
inv_l = inverse_wavelength(MASS, TEMP)
bulk_frac = mass_action(inv_l**3 * np.exp(-bulk / kt), DOPING * 1e-21, 0.0) \
    / (DOPING * 1e-21)
fractions = {}
for name, energy in (('empty', e_empty), ('layer', e_layer), ('polar', e_polar)):
    for comp in (0.0, COMP):
        p = mass_action(inv_l * np.exp(-energy / kt), line, comp)
        if name != 'polar':
            assert abs(fermi_count(energy, line, comp, TEMP) / p - 1) < 0.03
        fractions[name, comp] = p / line
assert fractions['empty', 0.0] < 0.01 < bulk_frac
slopes = []
for comp, share in ((0.0, 0.5), (COMP, 1.0)):
    cold, warm = (fermi_count(e_empty, line, comp, t) for t in (295.0, 305.0))
    slope = np.log(warm / cold) / (1 / (KB * 295) - 1 / (KB * 305))
    assert abs(slope / (share * (e_empty + kt / 2)) - 1) < 0.02
    slopes.append(slope)


def resistivity(fraction):
    return 1 / (const.e * DOPING * fraction * MOBILITY)


# --- Rough measures related to some neglected effects ---
e_light, e_heavy = (ionisation(RADIUS, m, 1.0) for m in (0.2, 0.5))
contact = (BORON_ROUGH - bulk) * density / density_big
gap = e_empty - ionisation(RADIUS, MASS, 1.0, odd=True)
spacing = 1 / line
half = np.array([spacing / 2])
lowering = COUL / EPS * (1 / half[0]
                         + image_potential(zero, half, RADIUS, 1.0)[0, 0])
field = 0.001                                     # MV/cm; 1 MV/cm = 0.1 V/nm

print(f"Wire radius {RADIUS:.1f} nm, permittivity {EPS}, hole mass {MASS} m_e")
print(f"Doping {DOPING:.1e} cm^-3, temperature {TEMP:.0f} K, kT {1e3*kt:.2f} meV")
print(f"Bulk model level {1e3*bulk:.1f} meV, bulk Bohr radius {bohr:.2f} nm")
print(f"Bulk level from the grid solver {-1e3*e_big:.1f} meV")
print(f"F for empty pores: formula {F:.3f}, Poisson grid {F_grid:.3f}")
print(f"Flux share in wire at z=2R: formula {flux:.3f}, grid {flux_grid:.3f}")
print(f"Flux share in wire at z=2R without mismatch {flux_plain:.3f}")
for s, e in zip(z_far, eps_seen):
    print(f"Effective permittivity seen on the axis at z={s:.0f}R: {e:.2f}")
print("Radius nm | E_bare meV | W0 meV | sum meV | full E_I meV (empty pores)")
for r, bare, w0, full in table:
    print(f"{r:.1f} | {1e3*bare:.1f} | {1e3*w0:.1f} | {1e3*(bare+w0):.1f}"
          f" | {1e3*full:.1f}")
print(f"E_I on a finer grid, R={RADIUS:.1f} nm: {1e3*e_fine:.1f} meV")
print(f"Bruggeman permittivity (spheres) at porosity {POROSITY}: {eps_layer:.2f}")
print(f"E_I in that effective medium {1e3*e_layer:.1f} meV")
print(f"E_I with pore filling of permittivity {POLAR:.0f}: {1e3*e_polar:.1f} meV")
print(f"Dopants per length {line:.5f} nm^-1, mean spacing {spacing:.1f} nm")
print(f"Inverse thermal wavelength {inv_l:.4f} nm^-1")
print(f"Ionised fraction in bulk model {bulk_frac:.3f}")
print(f"Compensated fraction c, second case: {COMP}")
for name in ('empty', 'layer', 'polar'):
    print(f"Free holes per dopant, {name}: c=0 {fractions[name, 0.0]:.2e},"
          f" c={COMP} {fractions[name, COMP]:.2e}")
print(f"Activation energy, empty: c=0 {1e3*slopes[0]:.1f} meV,"
      f" c={COMP} {1e3*slopes[1]:.1f} meV")
print(f"Assumed equal mobility {MOBILITY:.0f} cm2/Vs")
print(f"Resistivity, bulk model {resistivity(bulk_frac):.3f} ohm cm")
print(f"Resistivity of wire, empty: c=0 {resistivity(fractions['empty', 0.0]):.2e}"
      f", c={COMP} {resistivity(fractions['empty', COMP]):.2e} ohm cm")
print(f"E_I for hole mass 0.2: {1e3*e_light:.1f} meV; 0.5: {1e3*e_heavy:.1f} meV")
print(f"Rough measured boron level used {1e3*BORON_ROUGH:.0f} meV")
print(f"Density at dopant, wire/bulk {density/density_big:.1f}")
print(f"Central-cell contact scaling, an overestimate: {1e3*contact:.0f} meV")
print(f"Self-image: subband edge up {1e3*own_edge:.1f} meV,"
      f" E_I changed by {1e3*own_shift:.1f} meV")
print("Adiabatic lower bound to E_I, dopant at 0, 0.5R, 0.9R: "
      + ", ".join(f"{1e3*e:.1f}" for e in off_axis) + " meV")
print(f"First excited bound state {1e3*gap:.1f} meV higher,"
      f" Boltzmann weight {np.exp(-gap/kt):.3f}")
print(f"Threshold lowering at half the mean spacing {1e3*lowering:.1f} meV,"
      f" factor {np.exp(lowering/kt):.1f} in the mass-action constant")
print(f"Energy gained over half spacing, not barrier lowering, at {field} MV/cm:"
      f" {1e3*field*0.1*half[0]:.1f} meV")
print(f"Bulk overlap measure N^(1/3) a = {(DOPING*1e-21)**(1/3)*bohr:.3f}")
print(f"Dopant spacing in the wire at 1e19 cm^-3: {1/(1e-2*area):.1f} nm")
print("no test failed")
```

Printed output:

```
Wire radius 2.0 nm, permittivity 11.7, hole mass 0.3 m_e
Doping 1.0e+18 cm^-3, temperature 300 K, kT 25.85 meV
Bulk model level 29.8 meV, bulk Bohr radius 2.06 nm
Bulk level from the grid solver 29.8 meV
F for empty pores: formula 5.442, Poisson grid 5.443
Flux share in wire at z=2R: formula 0.485, grid 0.485
Flux share in wire at z=2R without mismatch 0.106
Effective permittivity seen on the axis at z=1R: 1.93
Effective permittivity seen on the axis at z=5R: 0.83
Effective permittivity seen on the axis at z=50R: 0.97
Radius nm | E_bare meV | W0 meV | sum meV | full E_I meV (empty pores)
1.5 | 120.1 | 446.5 | 566.6 | 557.1
2.0 | 98.3 | 334.9 | 433.1 | 428.1
3.0 | 74.1 | 223.2 | 297.4 | 295.5
4.0 | 61.1 | 167.4 | 228.5 | 227.7
5.0 | 52.9 | 133.9 | 186.9 | 186.5
E_I on a finer grid, R=2.0 nm: 428.1 meV
Bruggeman permittivity (spheres) at porosity 0.7: 2.40
E_I in that effective medium 244.2 meV
E_I with pore filling of permittivity 25: 72.4 meV
Dopants per length 0.01257 nm^-1, mean spacing 79.6 nm
Inverse thermal wavelength 0.1273 nm^-1
Ionised fraction in bulk model 0.544
Compensated fraction c, second case: 0.1
Free holes per dopant, empty: c=0 8.06e-04, c=0.1 5.86e-06
Free holes per dopant, layer: c=0 2.79e-02, c=0.1 6.70e-03
Free holes per dopant, polar: c=0 5.35e-01, c=0.1 4.68e-01
Activation energy, empty: c=0 220.4 meV, c=0.1 441.0 meV
Assumed equal mobility 100 cm2/Vs
Resistivity, bulk model 0.115 ohm cm
Resistivity of wire, empty: c=0 7.74e+01, c=0.1 1.07e+04 ohm cm
E_I for hole mass 0.2: 413.7 meV; 0.5: 447.5 meV
Rough measured boron level used 45 meV
Density at dopant, wire/bulk 6.3
Central-cell contact scaling, an overestimate: 96 meV
Self-image: subband edge up 181.0 meV, E_I changed by 1.5 meV
Adiabatic lower bound to E_I, dopant at 0, 0.5R, 0.9R: 424.2, 400.4, 378.4 meV
First excited bound state 111.4 meV higher, Boltzmann weight 0.013
Threshold lowering at half the mean spacing 40.9 meV, factor 4.9 in the mass-action constant
Energy gained over half spacing, not barrier lowering, at 0.001 MV/cm: 4.0 meV
Bulk overlap measure N^(1/3) a = 0.206
Dopant spacing in the wire at 1e19 cm^-3: 8.0 nm
no test failed
```
